# Fitting a Permittivity–Gap Power Law with Errors in Both Variables: a program that tests the result

```python
"""
Result under test: for kappa = kappa0*(E/E0)**(-n), ordinary least squares (OLS)
of ln kappa on a noisy ln E gives n*V/(V + mean(sx^2)) for large samples, while
minimizing sum (y-a-b*x)^2/(sy^2+b^2*sx^2) recovers n.
Symbols: E gap in eV, E0 reference gap, kappa static relative permittivity,
xi = ln(E/E0) without error, V its variance, x and y observed logarithms,
sx and sy standard deviations of their errors, b = -n slope, a = ln kappa0.
EIV means errors in variables. All data are synthetic.
"""
import numpy as np
from scipy.optimize import brentq, least_squares, minimize_scalar
from scipy.stats import norm, t as student

rng = np.random.default_rng(20517)


def ols_fit(x, y):
    dx = x - x.mean(-1, keepdims=True)
    slope = (dx * y).sum(-1) / (dx * dx).sum(-1)
    return slope, y.mean(-1) - slope * x.mean(-1)


def eiv_fit(x, y, sx, sy):
    """Iterate the stationarity condition; the last axis runs over materials."""
    b = np.asarray(ols_fit(x, y)[0])[..., None]
    for _ in range(400):
        w = 1 / (sy**2 + b**2 * sx**2)
        total = w.sum(-1, keepdims=True)
        xm = (w * x).sum(-1, keepdims=True) / total
        ym = (w * y).sum(-1, keepdims=True) / total
        dx, dy = x - xm, y - ym
        hidden = w * (sy**2 * dx + b * sx**2 * dy)
        new = ((w * hidden * dy).sum(-1, keepdims=True)
               / (w * hidden * dx).sum(-1, keepdims=True))
        change = np.max(np.abs(new - b))
        b = new
        if change < 1e-11:
            return b[..., 0], (ym - b * xm)[..., 0]
    raise RuntimeError("EIV iteration did not converge")


def chi_square(x, y, sx, sy, b, a):
    return np.sum((y - a - b * x)**2 / (sy**2 + b**2 * sx**2))


def eiv_errors(x, y, sx, sy, b, a):
    """Standard error of the slope: full formula and common short formula."""
    b, a = np.asarray(b)[..., None], np.asarray(a)[..., None]
    w = 1 / (sy**2 + b**2 * sx**2)
    hidden = x + b * sx**2 * w * (y - a - b * x)
    centre = (w * hidden).sum(-1, keepdims=True) / w.sum(-1, keepdims=True)
    J = (w * (hidden - centre)**2).sum(-1)
    T = (w**2 * sx**2 * sy**2).sum(-1)
    return np.sqrt(J) / (J - T), 1 / np.sqrt(J)


def eiv_scatter_fit(x, y, sx, sy):
    """EIV fit with unknown material scatter, set by chi-square = N - 2."""
    def excess(variance):
        s = np.sqrt(sy**2 + variance)
        b, a = eiv_fit(x, y, sx, s)
        return chi_square(x, y, sx, s, b, a) - (x.size - 2)
    variance = 0.0
    if excess(0.0) > 0:
        variance = brentq(excess, 0.0, 4 * np.var(y), xtol=1e-13)
    b, a = eiv_fit(x, y, sx, np.sqrt(sy**2 + variance))
    return b, a, np.sqrt(variance)


# Chosen law, gaps and errors
E0, kappa0, n_true = 6.0, 20.0, 2.0
E_low, E_high, N = 3.0, 9.0, 36
a_true, b_true = np.log(kappa0), -n_true
width = np.log(E_high / E_low)
xi = np.log(E_low / E0) + width * (np.arange(N) + 0.5) / N
sx = np.tile([0.08, 0.15, 0.20], N // 3)
sy = np.tile([0.20, 0.10, 0.15], N // 3)
V = np.var(xi)
attenuation = V / (V + np.mean(sx**2))


def observe(xi_all, sx_all, sy_all, shape=None):
    shape = xi_all.shape if shape is None else shape
    x = xi_all + sx_all * rng.standard_normal(shape)
    y = a_true + b_true * xi_all + sy_all * rng.standard_normal(shape)
    return x, y


print(f"Law: n = {n_true:.2f}, kappa0 = {kappa0:.1f} at E0 = {E0:.1f} eV")
print(f"Gaps: {E_low:.1f} to {E_high:.1f} eV, N = {N} materials")
print("Log gap errors sx, repeating:", sx[:3])
print("Log permittivity errors sy, repeating:", sy[:3])
print(f"Variance of true log gap V = {V:.5f}")
print(f"Mean sx^2 = {np.mean(sx**2):.5f}, mean sy^2 = {np.mean(sy**2):.5f}")
print(f"Attenuation factor = {attenuation:.4f}")
print(f"Predicted OLS exponent = {n_true * attenuation:.4f}")

# One data set; compare with direct minimization over all hidden gaps
x, y = observe(xi, sx, sy)
b_ols, a_ols = ols_fit(x, y)
b_eiv, a_eiv = eiv_fit(x, y, sx, sy)
se_eiv, _ = eiv_errors(x, y, sx, sy, b_eiv, a_eiv)


def all_residuals(p):
    return np.concatenate([(x - p[2:]) / sx, (y - p[0] - p[1] * p[2:]) / sy])


direct = least_squares(all_residuals, np.r_[a_ols, b_ols, x],
                       xtol=1e-12, ftol=1e-12, gtol=1e-12)
chi2 = chi_square(x, y, sx, sy, b_eiv, a_eiv)
assert abs(direct.x[1] - b_eiv) < 1e-4
assert abs(2 * direct.cost - chi2) < 1e-6
print("One data set, three of its points (true gap, seen gap, seen kappa):")
for i in (0, N // 2, N - 1):
    print(f"  {E0*np.exp(xi[i]):.2f} eV, {E0*np.exp(x[i]):.2f} eV,"
          f" {np.exp(y[i]):.1f}")
print(f"  OLS: n = {-b_ols:.3f}, kappa0 = {np.exp(a_ols):.2f}")
print(f"  EIV: n = {-b_eiv:.3f} +- {se_eiv:.3f}, kappa0 = {np.exp(a_eiv):.2f}")
print(f"  EIV by direct hidden-gap minimization: n = {-direct.x[1]:.3f}")
print(f"  chi-square = {chi2:.1f} for {N-2} degrees of freedom")

# Many data sets of the same size
runs = 4000
X, Y = observe(xi, sx, sy, (runs, N))
B_ols, A_ols = ols_fit(X, Y)
B_eiv, A_eiv = eiv_fit(X, Y, sx, sy)
SE_eiv, _ = eiv_errors(X, Y, sx, sy, B_eiv, A_eiv)
res2 = ((Y - A_ols[:, None] - B_ols[:, None] * X)**2).sum(1) / (N - 2)
SE_ols = np.sqrt(res2 / (N * X.var(axis=1)))
cover_ols = np.mean(abs(B_ols - b_true) < student.ppf(0.975, N - 2) * SE_ols)
cover_eiv = np.mean(abs(B_eiv - b_true) < norm.ppf(0.975) * SE_eiv)
assert abs(np.median(B_eiv) - b_true) < 0.05
assert abs(np.mean(B_ols) - attenuation * b_true) < 0.04
assert cover_ols < 0.6 and 0.90 < cover_eiv < 0.98
print(f"{runs} data sets of {N} materials (median n; 16 and 84 percent points):")
for name, B in (("OLS", B_ols), ("EIV", B_eiv)):
    q = np.percentile(-B, [50, 16, 84])
    print(f"  {name}: {q[0]:.3f}; {q[1]:.3f}, {q[2]:.3f}")
print(f"  Fraction with OLS n below the true n = {np.mean(-B_ols < n_true):.3f}")
print(f"  Coverage of 95% intervals: OLS {cover_ols:.3f}, EIV {cover_eiv:.3f}")

# Large samples: change only the gap noise
copies = 10000
XI, SX, SY = (np.tile(v, copies) for v in (xi, sx, sy))
print(f"Large samples ({XI.size} points), gap errors scaled:")
print("  scale, OLS n, predicted OLS n, EIV n")
for scale in (0.0, 0.5, 1.0, 1.5, 2.0):
    xs, ys = observe(XI, scale * SX, SY)
    bo = ols_fit(xs, ys)[0]
    be = eiv_fit(xs, ys, scale * SX, SY)[0]
    predicted = b_true * V / (V + scale**2 * np.mean(sx**2))
    assert abs(bo - predicted) < 0.015 and abs(be - b_true) < 0.03
    print(f"  {scale:.1f}, {-bo:.3f}, {-predicted:.3f}, {-be:.3f}")

# Reverse regression, prediction, and the flat-prior objective
xl, yl = observe(XI, SX, SY)
bo, ao = ols_fit(xl, yl)
be, ae = eiv_fit(xl, yl, SX, SY)
reverse = 1 / ols_fit(yl, xl)[0]
reverse_formula = b_true + np.mean(sy**2) / (b_true * V)
assert abs(reverse - reverse_formula) < 0.02
assert abs(bo) < n_true < abs(reverse)
print(f"Reverse regression n = {-reverse:.3f}, formula {-reverse_formula:.3f}")
E_test = 3.5
z = np.log(E_test / E0)
print(f"kappa at true gap {E_test} eV: law {np.exp(a_true+b_true*z):.1f},"
      f" OLS {np.exp(ao+bo*z):.1f}, EIV {np.exp(ae+be*z):.1f}")
x_new, _ = observe(XI, SX, SY)
target = a_true + b_true * XI
rms_ols = np.sqrt(np.mean((ao + bo * x_new - target)**2))
rms_eiv = np.sqrt(np.mean((ae + be * x_new - target)**2))
assert rms_ols < rms_eiv
print("RMS error of ln kappa predicted from a new noisy gap:"
      f" OLS {rms_ols:.3f}, EIV {rms_eiv:.3f}")


def flat_prior_objective(b):
    W = SY**2 + b**2 * SX**2
    a = np.sum((yl - b * xl) / W) / np.sum(1 / W)
    return np.mean((yl - a - b * xl)**2 / W + np.log(W))


b_flat = minimize_scalar(flat_prior_objective, bounds=(-4, -0.3),
                         method="bounded").x
assert -b_flat < 0.95 * n_true
print(f"With the sum of ln W added (flat prior): n = {-b_flat:.3f}")

# Standard error at doubled errors, where the two formulas differ clearly
xi_se, sx_se, sy_se = (np.tile(v, 11) for v in (xi, 2 * sx, 2 * sy))
Xs, Ys = observe(xi_se, sx_se, sy_se, (5000, xi_se.size))
Bs, As = eiv_fit(Xs, Ys, sx_se, sy_se)
full, short = (np.median(s) for s in eiv_errors(Xs, Ys, sx_se, sy_se, Bs, As))
spread = np.std(Bs)
assert abs(full / spread - 1) < 0.05 and short / spread < 0.94
print(f"Doubled errors, N = {xi_se.size}: spread of n {spread:.4f},"
      f" full formula {full:.4f}, short {short:.4f}")

# Cases in which OLS is not biased toward zero
s_gap, s_kap, rho = 0.05, 0.30, -0.8
g1, g2 = rng.standard_normal((2, XI.size))
xc = XI + s_gap * g1
yc = a_true + b_true * XI + s_kap * (rho * g1 + np.sqrt(1 - rho**2) * g2)
b_corr = ols_fit(xc, yc)[0]
b_corr_formula = (b_true * V + rho * s_gap * s_kap) / (V + s_gap**2)
assert abs(b_corr - b_corr_formula) < 0.01 and abs(b_corr) > n_true
print(f"Correlated errors (sx {s_gap}, sy {s_kap}, correlation {rho}):"
      f" OLS n = {-b_corr:.3f}, formula {-b_corr_formula:.3f}")
true_berkson = XI + SX * rng.standard_normal(XI.size)
y_berkson = a_true + b_true * true_berkson + SY * rng.standard_normal(XI.size)
b_berkson = ols_fit(XI, y_berkson)[0]
assert abs(b_berkson - b_true) < 0.015
print(f"Berkson gap noise: OLS n = {-b_berkson:.3f}")

# Material scatter: exact relation for equal errors, then size of neglect
scatter = 0.30
xe_i = np.tile(xi, 10)
equal_sx, small_sy = np.full(xe_i.size, 0.15), np.full(xe_i.size, 0.05)
xe, ye = observe(xe_i, equal_sx, np.sqrt(small_sy**2 + scatter**2))
b_equal = eiv_scatter_fit(xe, ye, equal_sx, small_sy)[0]
dx, dy = xe - xe.mean(), ye - ye.mean()
b_moment = np.sum(dx * dy) / (np.sum(dx**2) - (xe.size - 2) * 0.15**2)
assert abs(b_equal - b_moment) < 1e-6
XI2, SX2, SY2 = (np.tile(v, 2500) for v in (xi, sx, sy))
xm, ym = observe(XI2, SX2, np.sqrt(SY2**2 + scatter**2))
b_ignored = eiv_fit(xm, ym, SX2, SY2)[0]
b_scatter, _, scatter_fit = eiv_scatter_fit(xm, ym, SX2, SY2)
assert -b_ignored > n_true + 0.05
assert abs(b_scatter - b_true) < 0.05 and abs(scatter_fit - scatter) < 0.03
print("Neglected effects, large samples:")
print(f"  Scatter {scatter:.2f} in ln kappa: ignored n = {-b_ignored:.3f}")
print(f"  Scatter fitted: n = {-b_scatter:.3f}, scatter = {scatter_fit:.3f}")

# Understated gap errors
s_real, s_claimed = 0.15, 0.10
xu, yu = observe(XI2, s_real, 0.15)
b_under = eiv_scatter_fit(xu, yu, np.full(XI2.size, s_claimed),
                          np.full(XI2.size, 0.05))[0]
b_under_formula = b_true * V / (V + s_real**2 - s_claimed**2)
assert abs(b_under - b_under_formula) < 0.03
print(f"  Gap error {s_real:.2f} claimed as {s_claimed:.2f}:"
      f" n = {-b_under:.3f}, formula {-b_under_formula:.3f}")

# Gap noise additive in eV
delta = 0.5
E_true = E0 * np.exp(XI)
E_seen = E_true + delta * rng.standard_normal(XI.size)
assert E_seen.min() > 0
x_add = np.log(E_seen / E0)
y_add = a_true + b_true * XI + SY * rng.standard_normal(XI.size)
b_add_ols = ols_fit(x_add, y_add)[0]
b_add_true = eiv_fit(x_add, y_add, delta / E_true, SY)[0]
b_add_seen = eiv_fit(x_add, y_add, delta / E_seen, SY)[0]
assert abs(b_add_true - b_true) < 0.5 * abs(b_add_ols - b_true)
print(f"  Additive gap noise {delta} eV: OLS n = {-b_add_ols:.3f}")
print(f"    EIV, relative error from true gap: n = {-b_add_true:.3f}")
print(f"    EIV, relative error from seen gap: n = {-b_add_seen:.3f}")

print("verified")
```

Running it gives:

```
Law: n = 2.00, kappa0 = 20.0 at E0 = 6.0 eV
Gaps: 3.0 to 9.0 eV, N = 36 materials
Log gap errors sx, repeating: [0.08 0.15 0.2 ]
Log permittivity errors sy, repeating: [0.2  0.1  0.15]
Variance of true log gap V = 0.10050
Mean sx^2 = 0.02297, mean sy^2 = 0.02417
Attenuation factor = 0.8140
Predicted OLS exponent = 1.6280
One data set, three of its points (true gap, seen gap, seen kappa):
  3.05 eV, 3.04 eV, 113.1
  5.28 eV, 5.28 eV, 23.1
  8.86 eV, 8.74 eV, 9.4
  OLS: n = 1.710, kappa0 = 21.48
  EIV: n = 2.118 +- 0.185, kappa0 = 20.48
  EIV by direct hidden-gap minimization: n = 2.118
  chi-square = 27.6 for 34 degrees of freedom
4000 data sets of 36 materials (median n; 16 and 84 percent points):
  OLS: 1.649; 1.517, 1.800
  EIV: 2.007; 1.846, 2.182
  Fraction with OLS n below the true n = 0.991
  Coverage of 95% intervals: OLS 0.389, EIV 0.953
Large samples (360000 points), gap errors scaled:
  scale, OLS n, predicted OLS n, EIV n
  0.0, 1.999, 2.000, 1.999
  0.5, 1.892, 1.892, 2.000
  1.0, 1.630, 1.628, 2.003
  1.5, 1.320, 1.321, 1.999
  2.0, 1.045, 1.045, 1.999
Reverse regression n = 2.117, formula 2.120
kappa at true gap 3.5 eV: law 58.8, OLS 50.7, EIV 58.7
RMS error of ln kappa predicted from a new noisy gap: OLS 0.274, EIV 0.303
With the sum of ln W added (flat prior): n = 1.711
Doubled errors, N = 396: spread of n 0.1083, full formula 0.1061, short 0.0930
Correlated errors (sx 0.05, sy 0.3, correlation -0.8): OLS n = 2.068, formula 2.068
Berkson gap noise: OLS n = 2.002
Neglected effects, large samples:
  Scatter 0.30 in ln kappa: ignored n = 2.295
  Scatter fitted: n = 2.002, scatter = 0.301
  Gap error 0.15 claimed as 0.10: n = 1.785, formula 1.779
  Additive gap noise 0.5 eV: OLS n = 1.776
    EIV, relative error from true gap: n = 1.979
    EIV, relative error from seen gap: n = 2.047
verified
```
